**Slater overlaps from A and B integrals: rounding loss and its repair**

The program evaluates the overlap $S=C\sum w_{ij}A_i(\alpha)B_j(\beta)$ of two Slater functions with exponents $\zeta_a,\zeta_b$ at distance $R$, where $\alpha=R(\zeta_a+\zeta_b)/2$, $\beta=R(\zeta_a-\zeta_b)/2$, $C$ is the normalization prefactor and $w_{ij}$ are polynomial coefficients. It asserts that $A_k$ and the repaired $B_k$ agree with high-precision quadrature of their definitions at selected arguments. It also asserts that overlaps of eight pairs of functions, each at three parameter sets, agree with direct integration over the two distances from the centres, and that the equal-exponent 1s overlap matches its closed form. Further assertions confine the median rounding error of the upward recursion to within a factor of ten of $u\,k!/|\beta|^k$, with $u$ the machine epsilon, and require the 3s–3s error to grow by a factor between $10^5$ and $10^7$ when the exponent difference shrinks tenfold. In the output, the recursive 3s–3s overlap reaches −432.75 at $\beta=0.002$, while the repaired value is 0.37538. A 4s–3dσ pair at 0.02 Å shows a cancellation factor of about $3\times10^4$ that remains even with accurate $B_k$.

## Verification by program

```python
"""Two-centre overlaps of Slater functions from Mulliken's auxiliary integrals.

Result under test:
    S = C * sum_ij w_ij A_i(alpha) B_j(beta)
    A_k(alpha) = integral_1^inf x^k exp(-alpha x) dx
    B_k(beta)  = integral_-1^1  x^k exp(-beta x) dx
    alpha = R (zeta_a + zeta_b)/2,  beta = R (zeta_a - zeta_b)/2
Upward recursion for B_k amplifies rounding by about k!/|beta|^k at small
|beta|; a power series with terms of one sign removes that loss.

R is the distance of the centres, zeta the exponents, (n, l, m) the labels of
r^(n-1) exp(-zeta r) times a real harmonic. Local z axes face each other.
Lengths are in angstrom, exponents in 1/angstrom; overlaps are dimensionless.
"""
from math import cosh, exp, factorial, sinh, sqrt

import mpmath as mp
import numpy as np
from scipy.signal import convolve2d
from scipy.special import lpmv

UNIT_ROUNDING = np.finfo(float).eps


def a_integrals(kmax, alpha):
    values = [exp(-alpha) / alpha]
    for k in range(1, kmax + 1):
        values.append((exp(-alpha) + k * values[-1]) / alpha)
    return np.array(values)


def b_upward(kmax, beta):
    values = [2 * sinh(beta) / beta]
    for k in range(1, kmax + 1):
        boundary = 2 * sinh(beta) if k % 2 == 0 else -2 * cosh(beta)
        values.append((k * values[-1] + boundary) / beta)
    return np.array(values)


def b_series(k, beta):
    """Return B_k and the number of series terms used."""
    j = k % 2
    power = 1.0 if j == 0 else -beta
    total, count = 0.0, 0
    while True:
        term = power / (k + j + 1)
        total += term
        count += 1
        if abs(term) <= 1e-17 * abs(total):
            return 2 * total, count
        power *= beta * beta / ((j + 1) * (j + 2))
        j += 2


def b_repaired(kmax, beta):
    """Recursion where k < |beta|, series for all other k."""
    recursive = [k for k in range(kmax + 1) if k < abs(beta)]
    values = list(b_upward(recursive[-1], beta)) if recursive else []
    for k in range(len(values), kmax + 1):
        values.append(b_series(k, beta)[0])
    return np.array(values)


def poly_power(poly, exponent):
    result = np.ones((1, 1))
    for _ in range(exponent):
        result = convolve2d(result, poly)
    return result


def centre_polynomial(label, side):
    """Polynomial in (xi, eta) of one function; side is +1 for a, -1 for b."""
    n, l, m = label
    distance = np.array([[0.0, side], [1.0, 0.0]])
    height = np.array([[1.0, 0.0], [0.0, side]])
    total = np.zeros((n - m, n - m))
    for j in range((l - m) // 2 + 1):
        coefficient = (-1) ** j * factorial(2 * l - 2 * j) / (
            2 ** l * factorial(j) * factorial(l - j)
            * factorial(l - m - 2 * j))
        total += coefficient * convolve2d(
            poly_power(distance, n - 1 - l + 2 * j),
            poly_power(height, l - m - 2 * j))
    return total


def normalization(label, zeta):
    n, l, m = label
    radial = (2 * zeta) ** (n + 0.5) / sqrt(factorial(2 * n))
    return radial * sqrt((2 * l + 1) / 2 * factorial(l - m) / factorial(l + m))


def overlap(label_a, label_b, zeta_a, zeta_b, R, b_method=b_repaired):
    """Return the overlap and sum|terms| / |sum of terms|."""
    m = label_a[2]
    kmax = label_a[0] + label_b[0]
    volume = np.zeros((3, 3))
    volume[2, 0], volume[0, 2] = 1.0, -1.0
    axial = np.outer([-1.0, 0.0, 1.0], [1.0, 0.0, -1.0])
    weights = convolve2d(volume, poly_power(axial, m))
    weights = convolve2d(weights, centre_polynomial(label_a, 1.0))
    weights = convolve2d(weights, centre_polynomial(label_b, -1.0))
    a_values = a_integrals(kmax, R * (zeta_a + zeta_b) / 2)
    b_values = b_method(kmax, R * (zeta_a - zeta_b) / 2)
    terms = weights * np.outer(a_values, b_values)
    prefactor = (normalization(label_a, zeta_a) * normalization(label_b, zeta_b)
                 * (R / 2) ** (kmax + 1))
    return prefactor * terms.sum(), np.abs(terms).sum() / abs(terms.sum())


NODES, WEIGHTS = np.polynomial.legendre.leggauss(70)


def overlap_by_quadrature(label_a, label_b, zeta_a, zeta_b, R):
    """Direct integration over the distances ra and rb from the two centres."""
    total = 0.0
    for low, high in ((0.0, R), (R, R + 60 / (zeta_a + zeta_b))):
        ra = ((high - low) * NODES + high + low)[:, None] / 2
        wa = (high - low) * WEIGHTS[:, None] / 2
        rb_low, rb_high = np.abs(R - ra), R + ra
        rb = ((rb_high - rb_low) * NODES[None, :] + rb_high + rb_low) / 2
        wb = (rb_high - rb_low) * WEIGHTS[None, :] / 2
        cos_a = np.clip((ra**2 + R**2 - rb**2) / (2 * ra * R), -1, 1)
        cos_b = np.clip((rb**2 + R**2 - ra**2) / (2 * rb * R), -1, 1)
        values = ra * rb / R
        for label, zeta, r, cosine in ((label_a, zeta_a, ra, cos_a),
                                       (label_b, zeta_b, rb, cos_b)):
            n, l, m = label
            values = (values * normalization(label, zeta) * r ** (n - 1)
                      * np.exp(-zeta * r) * lpmv(m, l, cosine))
        total += np.sum(wa * wb * values)
    return total


# Auxiliary integrals against high-precision quadrature of their definitions.
mp.mp.dps = 30
worst_a = 0.0
for alpha in (0.5, 2.0, 5.98):
    computed = a_integrals(8, alpha)
    for k in (0, 3, 8):
        exact = mp.quad(lambda x: x**k * mp.exp(-mp.mpf(alpha) * x),
                        [1, 5, 20, 80, 300])
        worst_a = max(worst_a, float(abs(computed[k] / exact - 1)))
assert worst_a < 2e-14

worst_b = 0.0
for beta in (0.0, 0.002, 0.02, -0.3, 1.01, 3.5, -6.2, 12.5, 30.0):
    computed = b_repaired(12, beta)
    for k in range(13):
        exact = mp.quad(lambda x: x**k * mp.exp(-mp.mpf(beta) * x), [-1, 0, 1])
        difference = float(abs(mp.mpf(float(computed[k])) - exact))
        assert difference <= 2e-14 * float(abs(exact)) + 1e-25
        if beta != 0.0:
            worst_b = max(worst_b, difference / float(abs(exact)))

# Size of the actual rounding error of the upward recursion.
ratios = {}
for k in (3, 4, 6):
    sample = []
    for beta in np.linspace(0.0101, 0.0497, 201):
        defined = np.sum(WEIGHTS * NODES**k * np.exp(-beta * NODES))
        predicted = UNIT_ROUNDING * factorial(k) / beta**k
        sample.append(abs(b_upward(k, beta)[k] - defined) / predicted)
    ratios[k] = float(np.median(sample))
    assert 0.1 < ratios[k] < 10

# Overlaps against integration in a different coordinate system.
S3, P3, PI3 = (3, 0, 0), (3, 1, 0), (3, 1, 1)
worst_s = 0.0
for label_a, label_b in ((S3, S3), (S3, P3), (P3, P3), (PI3, PI3),
                         ((1, 0, 0), (2, 1, 0)), ((3, 2, 0), (4, 0, 0)),
                         ((3, 2, 1), (2, 1, 1)), ((3, 2, 2), (4, 2, 2))):
    for zeta_a, zeta_b, R in ((3.0, 2.98, 2.0), (1.5, 5.0, 1.1), (3.0, 3.0, 2.0)):
        error = abs(overlap(label_a, label_b, zeta_a, zeta_b, R)[0]
                    - overlap_by_quadrature(label_a, label_b, zeta_a, zeta_b, R))
        worst_s = max(worst_s, error)
assert worst_s < 1e-11

# Equal exponents: known closed form for two 1s functions.
x = 3.0 * 2.0
closed_1s = exp(-x) * (1 + x + x * x / 3)
assert abs(overlap((1, 0, 0), (1, 0, 0), 3.0, 3.0, 2.0)[0] - closed_1s) < 1e-14

# Loss in the 3s-3s overlap when the exponent difference shrinks tenfold.
median_loss = {}
for gap in (0.02, 0.002):
    losses = [abs(overlap(S3, S3, 3.0, 3.0 - gap, R, b_upward)[0]
                  - overlap(S3, S3, 3.0, 3.0 - gap, R)[0])
              for R in np.linspace(1.9, 2.1, 81)]
    median_loss[gap] = float(np.median(losses))
loss_growth = median_loss[0.002] / median_loss[0.02]
assert 1e5 < loss_growth < 1e7
assert median_loss[0.002] > 1

# Worked example.
R, zeta_a, zeta_b = 2.0, 3.0, 2.98
alpha, beta = R * (zeta_a + zeta_b) / 2, R * (zeta_a - zeta_b) / 2
A, B_up, B = a_integrals(6, alpha), b_upward(6, beta), b_repaired(6, beta)
prefactor = (normalization(S3, zeta_a) * normalization(S3, zeta_b)
             * (R / 2) ** 7)
products = [A[6] * B[0], -3 * A[4] * B[2], 3 * A[2] * B[4], -A[0] * B[6]]
by_hand = prefactor * sum(products)
assert abs(by_hand - overlap_by_quadrature(S3, S3, zeta_a, zeta_b, R)) < 1e-11

print(f"R = {R:.2f} angstrom")
print(f"zeta_a = {zeta_a:.3f}, zeta_b = {zeta_b:.3f} 1/angstrom")
print(f"alpha = {alpha:.4f}, beta = {beta:.4f} (dimensionless)")
print(f"machine epsilon u = {UNIT_ROUNDING:.3e}")
print("k, A_k, B_k upward, B_k repaired, |error|, u k!/beta^k")
for k in range(7):
    print(f"{k} {A[k]:.8e} {B_up[k]:.10f} {B[k]:.10f} "
          f"{abs(B_up[k] - B[k]):.1e} "
          f"{UNIT_ROUNDING * factorial(k) / beta**k:.1e}")
print(f"series terms for B_6: {b_series(6, beta)[1]} at beta={beta:.2f}, "
      f"{b_series(6, 6.0)[1]} at beta=6")
print(f"3s-3s prefactor C = {prefactor:.8f}")
print("products A6B0, -3A4B2, 3A2B4, -A0B6:")
print(" ".join(f"{value:.8e}" for value in products))
print(f"their sum = {sum(products):.8e}, S = {by_hand:.10f}")
print("pair, S upward, S repaired, S quadrature, kappa")
for name, label_a, label_b in (("3s-3s", S3, S3), ("3s-3p_sigma", S3, P3),
                               ("3p_sigma-3p_sigma", P3, P3),
                               ("3p_pi-3p_pi", PI3, PI3)):
    upward = overlap(label_a, label_b, zeta_a, zeta_b, R, b_upward)[0]
    repaired, kappa = overlap(label_a, label_b, zeta_a, zeta_b, R)
    direct = overlap_by_quadrature(label_a, label_b, zeta_a, zeta_b, R)
    print(f"{name} {upward:.8f} {repaired:.10f} {direct:.10f} {kappa:.2f}")
print("3s-3s scan: zeta_a-zeta_b (1/angstrom), beta, S upward, S repaired")
for gap in (1.0, 0.2, 0.1, 0.02, 0.01, 0.002):
    upward = overlap(S3, S3, 3.0, 3.0 - gap, R, b_upward)[0]
    repaired = overlap(S3, S3, 3.0, 3.0 - gap, R)[0]
    print(f"{gap:.3f} {R * gap / 2:.3f} {upward:.10f} {repaired:.10f}")
print(f"3s-3s, equal exponents 3 1/angstrom: S = "
      f"{overlap(S3, S3, 3.0, 3.0, R)[0]:.10f}")
print(f"1s-1s, equal exponents 3 1/angstrom: S = {closed_1s:.10f}")
print("median 3s-3s upward error, 81 distances 1.9 to 2.1 angstrom:")
print(f"gap 0.02: {median_loss[0.02]:.2e}, gap 0.002: "
      f"{median_loss[0.002]:.2e}, ratio {loss_growth:.2e}")
print("median (B_k error)/(u k!/beta^k), 201 betas 0.0101 to 0.0497:")
print(", ".join(f"k={k}: {value:.2f}" for k, value in ratios.items()))

# Cancellation that accurate B integrals cannot remove.
small_R = 0.02
S4, D3 = (4, 0, 0), (3, 2, 0)
near_zero, near_kappa = overlap(S4, D3, 3.0, 2.98, small_R)
near_direct = overlap_by_quadrature(S4, D3, 3.0, 2.98, small_R)
assert abs(near_zero - near_direct) < 1e-11
assert near_kappa > 100
print(f"4s-3d_sigma at R = {small_R:.2f} angstrom, same exponents as above:")
print(f"S = {near_zero:.6e}, quadrature {near_direct:.6e}, "
      f"kappa = {near_kappa:.2e}")
print(f"largest relative error: A {worst_a:.1e}, repaired B {worst_b:.1e}")
print(f"largest absolute overlap difference from quadrature: {worst_s:.1e}")
print("OK")
```

Printed output:

```
R = 2.00 angstrom
zeta_a = 3.000, zeta_b = 2.980 1/angstrom
alpha = 5.9800, beta = 0.0200 (dimensionless)
machine epsilon u = 2.220e-16
k, A_k, B_k upward, B_k repaired, |error|, u k!/beta^k
0 4.22880651e-04 2.0001333360 2.0001333360 0.0e+00 2.2e-16
1 4.93596479e-04 -0.0133338667 -0.0133338667 4.7e-15 1.1e-14
2 5.87963085e-04 0.6667466686 0.6667466686 4.7e-13 1.1e-12
3 7.17845409e-04 -0.0080003809 -0.0080003810 7.1e-11 1.7e-10
4 9.03044804e-04 0.4000571586 0.4000571443 1.4e-08 3.3e-08
5 1.17793484e-03 -0.0057110209 -0.0057145820 3.6e-06 8.3e-06
6 1.60475507e-03 0.2868270539 0.2857587314 1.1e-03 2.5e-03
series terms for B_6: 5 at beta=0.02, 20 at beta=6
3s-3s prefactor C = 189.90167411
products A6B0, -3A4B2, 3A2B4, -A0B6:
3.20972411e-03 -1.80630634e-03 7.05656499e-04 -1.20841838e-04
their sum = 1.98823242e-03, S = 0.3775686655
pair, S upward, S repaired, S quadrature, kappa
3s-3s 0.37748288 0.3775686655 0.3775686655 2.94
3s-3p_sigma 0.41078956 0.4109631935 0.4109631935 4.06
3p_sigma-3p_sigma 0.38470577 0.3850636000 0.3850636000 6.98
3p_pi-3p_pi 0.22397538 0.2240256135 0.2240256135 11.30
3s-3s scan: zeta_a-zeta_b (1/angstrom), beta, S upward, S repaired
1.000 1.000 0.4867566161 0.4867566161
0.200 0.200 0.3996906639 0.3996906640
0.100 0.100 0.3873489402 0.3873489576
0.020 0.020 0.3774828778 0.3775686655
0.010 0.010 0.3956816331 0.3763540610
0.002 0.002 -432.7530202718 0.3753838001
3s-3s, equal exponents 3 1/angstrom: S = 0.3751414366
1s-1s, equal exponents 3 1/angstrom: S = 0.0470962914
median 3s-3s upward error, 81 distances 1.9 to 2.1 angstrom:
gap 0.02: 1.60e-04, gap 0.002: 1.50e+02, ratio 9.37e+05
median (B_k error)/(u k!/beta^k), 201 betas 0.0101 to 0.0497:
k=3: 0.76, k=4: 0.76, k=6: 0.76
4s-3d_sigma at R = 0.02 angstrom, same exponents as above:
S = -7.047005e-05, quadrature -7.047005e-05, kappa = 2.98e+04
largest relative error: A 2.8e-16, repaired B 1.1e-15
largest absolute overlap difference from quadrature: 1.8e-15
OK
```
